# Finite Mobility, Vanishing Born Quantum Lifetime: Unscreened Coulomb Impurities in Two Dimensions

## The argument under review

The argument concerns a graphene channel at 4 K whose carriers scatter from charged impurities lying in the carrier plane. It runs as follows.

"We take the bare Coulomb potential and the Born approximation. The resulting mobility is about $9.3\times10^3$ cm²/Vs, hence a scattering time of 0.187 ps. Since the mobility is finite, the total scattering rate is finite too, and the level width is about $\hbar/\tau=3.5$ meV."

The mobility follows from the stated model. Does the sentence about the total rate follow from the mobility?

## Two rates from one golden rule

Let the impurities be dilute, uncorrelated and singly charged, with areal density $n_i$. Their random positions make the interference terms average to zero for momentum transfer $q\neq0$, so rates add. With $w$ a weight still to be chosen,

$$\frac1{\tau_w}=\frac{2\pi}{\hbar}n_i\int\frac{d^2k'}{(2\pi)^2}|V(q)|^2F(\theta)\,w(\theta)\,\delta(E_k-E_{k'}).$$

Scattering is elastic, so $k'=k$ and $q=2k\sin(\theta/2)$. In graphene $E=\hbar vk$, and the spinors $(1,e^{i\varphi})/\sqrt2$ of the two states overlap with probability $F=|1+e^{i\theta}|^2/4=\cos^2(\theta/2)$. The smooth potential is taken to conserve spin and valley. Using $\delta(E_k-E_{k'})=\delta(k-k')/\hbar v$ and the symmetry $\theta\to-\theta$,

$$\frac1{\tau_w}=\frac{n_ik}{\pi\hbar^2v}\int_0^\pi|V|^2F\,w\,d\theta .$$

The quantum lifetime $\tau_q$ counts every departure from the state, so $w=1$. The transport lifetime $\tau_{tr}$ describes the decay of a current. A field makes the occupation deviate by an amount proportional to $\cos\varphi$. Scattering removes $\cos\varphi$ and returns $\cos(\varphi+\theta)=\cos\varphi\cos\theta-\sin\varphi\sin\theta$. The sine term cancels between $\theta$ and $-\theta$, leaving $w=1-\cos\theta$.

Since $1-\cos\theta\le2$,

$$\frac1{\tau_{tr}}\le\frac2{\tau_q},\qquad\text{or}\qquad \tau_q\le2\tau_{tr}.$$

A mobility therefore limits the quantum lifetime from above. It sets no lower limit, and a lower limit is what the argument needs.

## The small-angle integral

In the plane between two thick dielectrics with mean constant $\kappa$, the bare interaction is

$$V(q)=\frac{e^2}{2\varepsilon q}=\frac{2\pi\hbar v\alpha}{q},\qquad \varepsilon=\varepsilon_0\kappa,\quad \alpha=\frac{e^2}{4\pi\varepsilon\hbar v}.$$

Its sign does not matter in Born rates. Inserting $q=2k\sin(\theta/2)$ gives

$$\frac1{\tau_w}=\frac{\pi\alpha^2vn_i}{k}\int_0^\pi\cot^2\frac\theta2\,w\,d\theta .$$

For transport, $1-\cos\theta=2\sin^2(\theta/2)$ removes the singular denominator:

$$\int_0^\pi2\cos^2\frac\theta2\,d\theta=\pi,\qquad \frac1{\tau_{tr}}=\frac{\pi^2\alpha^2vn_i}{k}.$$

For the total rate nothing removes it. Keep only angles above $\theta_c$ and use $\cot^2=\csc^2-1$:

$$\int_{\theta_c}^\pi\cot^2\frac\theta2\,d\theta=2\cot\frac{\theta_c}2-(\pi-\theta_c).$$

Dividing by the full transport integral,

$$\frac{\tau_{tr}}{\tau_q(\theta_c)}=\frac{2\cot(\theta_c/2)-\pi+\theta_c}{\pi}\simeq\frac{4k}{\pi q_c}-1,$$

where $q_c\simeq k\theta_c$ is the smallest transfer kept. The ratio grows without limit as $\theta_c\to0$. The answer to the question is no: in this model the mobility is finite and the Born quantum lifetime is zero.

Graphene's overlap factor is not responsible. In a parabolic band with $F=1$ and mass $m$, the prefactor becomes $n_im/\pi\hbar^3$, and the angular averages of $w/q^2$ are

$$\frac1\pi\int_0^\pi\frac{2\sin^2(\theta/2)}{4k^2\sin^2(\theta/2)}d\theta=\frac1{2k^2},\qquad
\frac1\pi\int_{\theta_c}^\pi\frac{d\theta}{4k^2\sin^2(\theta/2)}=\frac{\cot(\theta_c/2)}{2\pi k^2}.$$

Their ratio is $\cot(\theta_c/2)/\pi\simeq2k/(\pi q_c)$. Its leading term is half that of graphene, where the overlap factor halves the transport average but leaves forward scattering alone.

More generally, if the scattering probability varies as $\theta^{-p}$ at small angle, the total rate converges for $p<1$ and the transport rate for $p<3$. The bare Coulomb case has $p=2$.

The golden rule can also be summed directly over a grid of final momenta. With grid spacing $0.002k$ and a Gaussian of relative width 0.01 in place of the delta function, the sum gives 0.992 of the transport formula, and 1.000 of the total formula restricted to $q>0.4k$. The 0.8% deficit comes from the Gaussian. A relative energy mismatch $\eta$ changes $\theta^2/2\theta^2$ into $\theta^2/2(\theta^2+\eta^2)$, which removes $\pi|\eta|/2$ from an integral of $\pi/2$. The mean of $|\eta|$ is $0.01\sqrt{2/\pi}=0.008$.

## The numbers of the disputed channel

Take SiO2 below and HfO2 above, with rough dielectric constants 4 and 20, so $\kappa=12$. Take $v=10^6$ m/s, carrier density $n=3\times10^{12}$ cm⁻² and $n_i=5\times10^{11}$ cm⁻². Then $\alpha=0.182$. Spin and valley give $n=k^2/\pi$, so $k=0.307$ nm⁻¹ and $E_F=202$ meV. In nanometres and seconds,

$$\tau_{tr}=\frac{0.3070}{\pi^2(0.1823)^2(10^{15})(5\times10^{-3})}=1.87\times10^{-13}\ \text{s}.$$

A field shifts the Fermi disk by $\delta k=eE\tau_{tr}/\hbar$. The extra carriers at angle $\varphi$ number $(k\,\delta k/\pi^2)\cos\varphi\,d\varphi$ and move along the drift direction at $v\cos\varphi$. Integrating over $\varphi$ and dividing by $n$ gives a drift velocity $v\,\delta k/k$, hence

$$\mu=\frac{e\tau_{tr}v}{\hbar k}=9.3\times10^3\ \text{cm}^2/\text{Vs}.$$

The argument's mobility is reproduced. For the total rate, drop transfers below $q_c=2\pi/L$, the momentum spacing of a square of side $L$:

| $L$ (µm) | $\tau_{tr}/\tau_q$ | $\hbar/\tau_q$ (meV) |
|---|---|---|
| 0.1 | 5.3 | 18 |
| 1 | 61 | 215 |
| 10 | 621 | 2184 |

For $L=1$ µm the small-angle formula reads $4(0.307)/[\pi(0.00628)]-1\simeq61$. The transport rate is held at its full value in this column. A tenfold larger sample gives a roughly tenfold larger total rate, so this quantity is not a property of the material.

These entries should not be read as Landau-level widths. The golden rule treats the initial state as having a well-defined energy, which requires $\hbar/\tau_q\ll E_F$. At 1 µm the computed width already exceeds $E_F$. The divergence says that the lowest-order rate has lost its meaning as a lifetime; it does not predict infinitely broad levels.

## Why the current does not notice

Divide the Fermi circle into $N$ equally spaced directions. In units of $1/\tau_{tr}$, the hopping rate across $m$ steps is $\cot^2(\pi m/N)/N$. For large $N$ the total out-scattering is dominated by small steps of either sign:

$$\frac1N\sum_{m=1}^{N-1}\cot^2\frac{\pi m}{N}\simeq\frac2N\sum_{m=1}^{\infty}\frac{N^2}{\pi^2m^2}=\frac N3 .$$

The current relaxes at the weighted rate

$$\frac1N\sum_{m=1}^{N-1}2\cos^2\frac{\pi m}{N}=\frac1N\sum_{m=1}^{N-1}\left(1+\cos\frac{2\pi m}N\right)=1-\frac2N,$$

because the cosine summed over a full period vanishes and the omitted $m=0$ term equals 2. Solving the linear Boltzmann equations on these directions gives a relaxation rate of 0.990 for $N=200$ and 0.9975 for $N=800$, while the out-scattering rises from 65.7 to 265.7. The added events turn the carrier through ever smaller angles, and almost all of the current they remove is returned at once.

## A remedy that fails

One might reply that real charges sit slightly outside the plane. Away from the charge, the Fourier component of its potential obeys $(\partial_z^2-q^2)\phi=0$ and decays as $e^{-q|z|}$. A setback $d$ therefore multiplies $V(q)$ by $e^{-qd}$. This weakens large-angle scattering: for $d=1$ nm the unscreened mobility rises by a factor of 1.60. But $e^{-qd}\to1$ as $q\to0$, so the leading $1/\theta_c$ term survives. At $\theta_c=10^{-5}$ the total rate is 0.9999 of its in-plane value.

## Remedies that work

The total rate becomes finite if $V(0)$ is finite.

**Screening by the carriers.** A slowly varying potential energy $U$ changes the local density by $-DU$, where $D=dn/dE_F=2k/(\pi\hbar v)$ at low temperature. This is the Thomas–Fermi approximation. For the static linear response of independent Dirac carriers at zero temperature it is exact for every $q\le2k$, and so for all transfers on the Fermi circle. The induced charge acts back through the bare interaction, so $U=V-VDU$ and

$$U=\frac{V}{1+VD}=\frac{2\pi\hbar v\alpha}{q+q_s},\qquad q_s=2\pi\hbar v\alpha D=4\alpha k .$$

Put $x=\sin(\theta/2)$, $d\theta=2dx/\sqrt{1-x^2}$ and $s=q_s/2k=2\alpha$. Relative to the unscreened transport rate, the total and transport rates are $2A/\pi$ and $4B/\pi$, with

$$A=\int_0^1\frac{\sqrt{1-x^2}}{(x+s)^2}dx,\qquad B=\int_0^1\frac{x^2\sqrt{1-x^2}}{(x+s)^2}dx .$$

Define $K=\int_0^1\sqrt{1-x^2}/(x+s)\,dx$, so that $A=-dK/ds$. Writing $x^2=(x+s)^2-2s(x+s)+s^2$ gives $B=\pi/4-2sK+s^2A$. To find $K$, use $1-x^2=(1-s^2)-(x+s)(x-s)$:

$$K=(1-s^2)\int_0^1\frac{dx}{(x+s)\sqrt{1-x^2}}-1+\frac{\pi s}2 .$$

With $x=\cos\phi$ and $u=\tan(\phi/2)$ the remaining integral, for $s<1$, is

$$\int_0^1\frac{2\,du}{(1+s)-(1-s)u^2}=\frac1{\sqrt{1-s^2}}\ln\frac{1+\sqrt{1-s^2}}s=\frac{\Lambda}{\sqrt{1-s^2}},\quad \Lambda=\operatorname{arcosh}\frac1s .$$

Since $d\Lambda/ds=-1/(s\sqrt{1-s^2})$, differentiating $K=\pi s/2-1+\sqrt{1-s^2}\,\Lambda$ yields

$$A=\frac1s-\frac\pi2+\frac{s\Lambda}{\sqrt{1-s^2}} .$$

For $s\to0$ the relative total rate tends to $2/(\pi s)=4k/(\pi q_s)$. The screening wavevector has taken the place of the cutoff $q_c$, and the divergence returns when screening is removed.

Here $s=0.365$, $A=1.825$, $K=1.125$ and $B=0.208$. Hence $\tau_q=0.187/1.162=0.161$ ps and $\tau_{tr}=0.187/0.264=0.708$ ps. Their ratio is 4.4, and the mobility is $3.5\times10^4$ cm²/Vs. These are Born values. Summing partial waves in the same screened potential multiplies the total rate by about 1.20 for attraction and 0.86 for repulsion, and the transport rate by about 1.3 and 0.82. Beyond Born order, transfers above $2k$ also enter, where the Thomas–Fermi form is no longer exact; using the full static Dirac response there lowers the two attractive factors by 1 to 2%, to 1.18 and 1.28, and leaves the repulsive ones unchanged to these digits. For charges of one sign, $\tau_q$ is then about 0.14 or 0.19 ps and the mobility about $2.7\times10^4$ or $4.3\times10^4$ cm²/Vs, while the ratio of the lifetimes stays between 4 and 5.

The resulting width, $\hbar/\tau_q=4.1$ meV, happens to lie near the 3.5 meV of the argument. That does not rescue the argument, which took an unscreened transport rate for a total rate. The two differ by the factor $2A/\pi$, which is 1.16 at this $\alpha$ but grows as $1/(\pi\alpha)$ for small $\alpha$. Within the screened model, using $\tau_{tr}$ for $\tau_q$ would make the width too small by a factor of 4.4.

**Screening by a gate.** Let a metal lie at distance $t$ above the plane, beyond the oxide of constant $\kappa_t$, with $\kappa_b$ below. The potential is $\phi_0e^{qz}$ below the plane and $\phi_0\sinh[q(t-z)]/\sinh(qt)$ above it, which vanishes on the metal. The jump in displacement equals the charge, so

$$V_g(q)=\frac{e^2}{\varepsilon_0q[\kappa_b+\kappa_t\coth(qt)]},\qquad V_g(0)=\frac{e^2t}{\varepsilon_0\kappa_t}.$$

For $qt\gg1$ the bare interaction returns. For $t=10$ nm and no carrier screening, $\tau_q=0.029$ ps and $\tau_{tr}=0.231$ ps: finite, with a ratio of 8.1. With both mechanisms, $U=V_g/(1+V_gD)$ gives $\tau_q=0.193$ ps, $\tau_{tr}=0.721$ ps and a mobility of $3.6\times10^4$ cm²/Vs. Once the carriers screen, adding this gate changes the mobility by about 2% and $\tau_q$ by about 20%.

## Is the Born approximation to blame?

One may suspect that a better treatment of each unscreened impurity would remove the divergence. Take $U=-\hbar vg/r$, with $g=+\alpha$ for attraction and $g=-\alpha$ for repulsion. For half-integer angular momentum $j$, write the spinor as $(Fe^{i(j-1/2)\theta},\,iGe^{i(j+1/2)\theta})/\sqrt r$, where $F$ is now a radial function. The Dirac equation becomes

$$G'+\frac jrG=\left(k+\frac gr\right)F,\qquad F'-\frac jrF=-\left(k+\frac gr\right)G .$$

With $F=R\cos\phi$ and $G=R\sin\phi$, the combination $\phi'=(G'F-F'G)/R^2$ gives

$$\phi'=k+\frac gr-\frac jr\sin2\phi .$$

The regular solution starts from $\sin2\phi=g/j$, which requires $|g|<1/2$ for $j=1/2$. The phase shift $\delta_j$ is the large-$r$ difference from the $g=0$ solution, apart from a term $g\ln r$ common to all $j$.

Let $S_j=e^{2i\delta_j}$. The scattered amplitude is $\sum_j(S_j-1)e^{i(j-1/2)\theta}/\sqrt{2\pi k}$, up to a phase. Weighting its square by $1-\cos\theta$ couples neighbouring $j$:

$$\sigma_{tr}=\frac1k\sum_j\left[|S_j-1|^2-\mathrm{Re}\,(S_j-1)(S_{j+1}-1)^*\right]=\frac2k\sum_j\sin^2(\delta_{j+1}-\delta_j).$$

The terms linear in $S$ cancel between neighbours, and between the two ends because $\delta_{-j}=\delta_j$. The rate is $n_iv\sigma_{tr}$. At $|g|=0.02$, averaged over both signs, integrating the phase equation gives 1.001 times the Born rate.

For the channel's $\alpha$, the transport rate is 1.29 times the Born value for attraction and 0.81 times for repulsion. If all charges had one sign, the unscreened mobility would be near $7.2\times10^3$ or $11.4\times10^3$ cm²/Vs. This is a sizeable correction, but a finite one.

The total cross-section is $(4/k)\sum_j\sin^2\delta_j$. At large $j$ the carrier passes at distance $b=j/k$ and receives the transverse impulse

$$\int_{-\infty}^{\infty}\frac{\hbar vg\,b\,dt'}{(b^2+v^2t'^2)^{3/2}}=\frac{2\hbar g}b .$$

Its deflection is therefore $2g/j$ in magnitude. Semiclassically this equals $2|d\delta_j/dj|$, so $\delta_j$ drifts as $-g\ln j$. The integrated phases agree: between $j=10.5$ and $11.5$, the step multiplied by 11 and divided by $\alpha$ is $-1.02$. A drifting phase does not make $\sin^2\delta_j$ vanish at large $j$, and the sum diverges. The long range of the potential is at fault, not the Born approximation.

## Bearing on real channels

The impurity and carrier densities are of the order met in oxide-supported graphene, but the screened mobility of $3.5\times10^4$ cm²/Vs is high for such a channel; values from a few thousand to somewhat above ten thousand are more usual, as a rough guide. Real channels may hold more charges, and also short-range defects, which are omitted here. At fixed carrier density and screening the Born mobility varies as $1/n_i$, so four times as many charges would bring it to about $9\times10^3$ cm²/Vs. Correlated impurity positions are also omitted, and they alter small-$q$ scattering in particular.

At 4 K, $k_BT/E_F=0.002$, and a soft HfO2 phonon of roughly 12 meV is practically unoccupied. At 300 K these numbers become 0.13 and 1.7, so the lifetimes above should not be carried over to room temperature. Trigonal warping changes the energy around the Fermi circle by about ±1%. If the top gate induces all the carriers, the oxide field is 0.27 MV/cm, well below a rough breakdown scale of a few MV/cm.

## Correction requested

The unscreened mobility may stand as a property of its model, with the Born error stated. The inferred level width should be withdrawn. A quantum lifetime has to be computed from its own integral, with the mechanism that makes the small-angle integral converge specified (a finite $V(0)$ from screening, or impurity correlations that suppress small-$q$ scattering enough to give $p<1$), and the same potential should then be used for the mobility. The numerical output below lists both lifetimes for each case.

## Computed results

```
dielectric constants below, above, mean: 4, 20, 12
band velocity: 1.0e+06 m/s
carrier density: 3.0e+12 cm^-2
impurity density: 5.0e+11 cm^-2
gate distance: 10 nm
coupling alpha: 0.1823
Fermi wavevector: 0.3070 nm^-1
Fermi energy: 0.2021 eV
-- direct sum over final states / formula
transport: 0.9921
total with q > 0.4 k: 1.0002
-- unscreened impurities
tau_tr: 0.1872 ps
k times transport mean free path: 57.5
level width hbar/tau_tr: 0.00352 eV
mobility: 9263 cm^2/Vs
-- unscreened total rate, transfers below 2 pi/L dropped
L=0.1 um: theta_c=2.050e-01 rad, tau_tr/tau_q=5.25, tau_q=3.563e-02 ps, hbar/tau_q=0.0185 eV
L=1 um: theta_c=2.047e-02 rad, tau_tr/tau_q=61.21, tau_q=3.058e-03 ps, hbar/tau_q=0.2153 eV
L=10 um: theta_c=2.047e-03 rad, tau_tr/tau_q=621.11, tau_q=3.014e-04 ps, hbar/tau_q=2.1841 eV
-- collision matrix, rates over the exact transport rate
N=200: out-scattering 65.67, current relaxation 0.9900
N=800: out-scattering 265.67, current relaxation 0.9975
-- potentials finite at q = 0
screening wavevector q_s: 0.2239 nm^-1, s = q_s/2k: 0.3646
integrals A, K, B: 1.8246, 1.1250, 0.2076
carriers: tau_q=0.1611 ps, tau_tr=0.7082 ps, ratio=4.39, mobility=35048 cm^2/Vs
gate: tau_q=0.0285 ps, tau_tr=0.2314 ps, ratio=8.12, mobility=11450 cm^2/Vs
carriers+gate: tau_q=0.1927 ps, tau_tr=0.7208 ps, ratio=3.74, mobility=35673 cm^2/Vs
carriers: hbar/tau_q = 0.00408 eV
gate formula / Poisson solution: 1.00000
-- neglected effects
exact/Born transport rate, weak coupling mean: 1.0006
exact/Born transport rate, attractive: 1.292
exact/Born transport rate, repulsive: 0.811
shift with smaller radius and fewer waves: 1.1e-03
phase step times (j+1/2)/alpha at j=10.5: -1.018
setback 1 nm: unscreened mobility times 1.60
setback 1 nm: total rate at theta_c=1e-5 times 0.99993
kT/E_F at 4 K: 0.00171; at 300 K: 0.128
soft phonon energy (rough): 0.012 eV
phonon occupation at 4 K: 7.6e-16; at 300 K: 1.69
trigonal warping of the energy: +-1.09 %
field in the gate oxide: 0.271 MV/cm
```
